# Why singles-and-doubles correlation energy fails to scale for noninteracting hydrogen molecules: a numerical check

```python
"""CISD correlation energy of N noninteracting minimal-basis H2 molecules.

Result under test:  E(N) = Delta - sqrt(Delta**2 + N*K**2)
  K       exchange integral (12|12) of bonding orbital 1, antibonding orbital 2
  2*Delta energy of the doubly excited determinant above the reference
  E(N)    energy of the lower of the two CISD roots that contain the reference,
          relative to the reference
The exact energy in the basis is N*E(1). E(N) approaches -K*sqrt(N) only
for N much larger than Delta**2/K**2. Energies are in hartree, lengths in bohr.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, ci
from pyscf.fci import cistring, direct_spin1

KJ_MOL = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1e3


def molecule_integrals(bond):
    """One- and two-electron integrals in the symmetry-fixed orbitals of H2."""
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, bond)]],
                basis="sto-3g", unit="Bohr", verbose=0)
    s = mol.intor("int1e_ovlp")[0, 1]
    g, u = 1 / np.sqrt(2 * (1 + s)), 1 / np.sqrt(2 * (1 - s))
    orb = np.array([[g, u], [g, -u]])
    h = orb.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ orb
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                    orb, orb, orb, orb)
    return h, eri, mol.energy_nuc()


def delta_and_k(h, eri):
    gap = 2 * (h[1, 1] - h[0, 0]) + eri[1, 1, 1, 1] - eri[0, 0, 0, 0]
    return gap / 2, eri[0, 1, 0, 1]


def cisd_formula(n, delta, k):
    return delta - np.sqrt(delta**2 + n * k**2)


def determinant_spectra(h, eri, n):
    """All CISD roots, reference weight in the lowest, and full-CI energy.

    Every determinant with n spin-up and n spin-down electrons is built;
    the CISD space is selected only by counting promoted electrons.
    """
    norb = 2 * n
    h1, g2 = np.zeros((norb,) * 2), np.zeros((norb,) * 4)
    for m in range(n):
        idx = [m, n + m]
        h1[np.ix_(idx, idx)] = h
        g2[np.ix_(idx, idx, idx, idx)] = eri
    addr, ham = direct_spin1.pspace(h1, g2, norb, (n, n), np=10000)
    strings = cistring.make_strings(range(norb), n)
    promoted = np.array([bin(int(x) >> n).count("1") for x in strings])
    addr = np.asarray(addr)
    level = promoted[addr // len(strings)] + promoted[addr % len(strings)]
    e_ref = ham[level == 0, level == 0][0]
    keep = level <= 2
    roots, vecs = np.linalg.eigh(ham[np.ix_(keep, keep)])
    weight = vecs[level[keep] == 0, 0][0] ** 2
    return roots - e_ref, weight, np.linalg.eigvalsh(ham)[0] - e_ref


def arrowhead(n, delta, k):
    """Lowest energy and reference weight: reference plus n local doubles."""
    mat = np.diag(np.r_[0.0, np.full(n, 2 * delta)])
    mat[0, 1:] = mat[1:, 0] = k
    val, vec = eigh(mat, subset_by_index=[0, 0])
    return val[0], vec[0, 0] ** 2


def truncated_pairs(n, max_pairs, delta, k):
    """Lowest energy with at most max_pairs molecules doubly excited at once."""
    states = [x for x in range(2**n) if bin(x).count("1") <= max_pairs]
    place = {x: i for i, x in enumerate(states)}
    mat = np.zeros((len(states),) * 2)
    for x, i in place.items():
        mat[i, i] = 2 * delta * bin(x).count("1")
        for m in range(n):
            if x ^ (1 << m) in place:
                mat[i, place[x ^ (1 << m)]] = k
    return np.linalg.eigvalsh(mat)[0]


def real_cisd(n, bond, basis, spacing=200.0):
    """Ordinary CISD on n real H2 molecules placed far apart."""
    atoms = [["H", (0, spacing * m, z)] for m in range(n) for z in (0.0, bond)]
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    solver = ci.CISD(mf)
    solver.conv_tol = 1e-10
    solver.max_cycle = 100
    solver.kernel()
    assert np.all(solver.converged)
    return solver.e_corr, mf


BOND = 1.4
h, eri, e_nuc = molecule_integrals(BOND)
delta, k = delta_and_k(h, eri)
e1 = cisd_formula(1, delta, k)
e_hf = 2 * h[0, 0] + eri[0, 0, 0, 0] + e_nuc
triplet_gap = (h[1, 1] - h[0, 0] + eri[0, 0, 1, 1] - k - eri[0, 0, 0, 0])

# Complete determinant matrices, equilibrium and moderately stretched bonds.
for bond in (BOND, 2.0):
    hb, gb, _ = molecule_integrals(bond)
    db, kb = delta_and_k(hb, gb)
    for n in (1, 2, 3):
        roots, weight, full = determinant_spectra(hb, gb, n)
        assert abs(roots[0] - cisd_formula(n, db, kb)) < 1e-9
        assert abs(full - n * cisd_formula(1, db, kb)) < 1e-9
        assert abs(weight - 0.5 * (1 + db / np.hypot(db, np.sqrt(n) * kb))) < 1e-8

# Long bond, N = 2: the formula remains a root, but a pair of triplets lies lower.
LONG = 6.0
hl, gl, _ = molecule_integrals(LONG)
dl, kl = delta_and_k(hl, gl)
long_roots = determinant_spectra(hl, gl, 2)[0]
long_formula = cisd_formula(2, dl, kl)
long_pair = 2 * (hl[1, 1] - hl[0, 0] + gl[0, 0, 1, 1] - kl - gl[0, 0, 0, 0])
assert np.min(abs(long_roots - long_formula)) < 1e-9
assert abs(long_roots[0] - long_pair) < 1e-9 and long_pair < long_formula

# Real molecules far apart, and the orbital-energy form of the excitation gap.
real = {}
for n in (1, 2, 4, 6):
    real[n], mf = real_cisd(n, BOND, "sto-3g")
    assert abs(real[n] - cisd_formula(n, delta, k)) < 1e-6
    assert abs(mf.e_tot - n * e_hf) < 1e-6
    if n == 1:
        eps = mf.mo_energy.copy()
gap_eps = (2 * (eps[1] - eps[0]) + eri[0, 0, 0, 0] + eri[1, 1, 1, 1]
           - 4 * eri[0, 0, 1, 1] + 2 * k)
assert abs(gap_eps - 2 * delta) < 1e-7

# Large-N law and local exponent, from explicit matrices.
big = 2000
e_big = arrowhead(big, delta, k)[0]
root_term = k * np.sqrt(big)
assert abs(e_big - (-root_term + delta - delta**2 / (2 * root_term))) < 2e-4
e_lo, e_hi = arrowhead(399, delta, k)[0], arrowhead(401, delta, k)[0]
slope = np.log(e_hi / e_lo) / np.log(401 / 399)
weight400 = arrowhead(400, delta, k)[1]
assert abs(slope - weight400) < 1e-5

# Weak-coupling form of the false reaction energy.
for n in (2, 5):
    weak = 0.1 * k
    found = n * arrowhead(1, delta, weak)[0] - arrowhead(n, delta, weak)[0]
    assert abs(found / (-n * (n - 1) * weak**4 / (8 * delta**3)) - 1) < 5e-3

# Cause of the failure: missing simultaneous pair excitations.
levels = [truncated_pairs(6, p, delta, k) for p in range(1, 7)]
assert abs(levels[0] - cisd_formula(6, delta, k)) < 1e-10
assert abs(levels[-1] - 6 * e1) < 1e-10
assert np.all(np.diff(levels) < 0)

# Every splitting of a set of molecules is falsely favoured.
energies = [0.0] + [arrowhead(n, delta, k)[0] for n in range(1, 21)]
assert all(energies[a] + energies[b] < energies[a + b]
           for a in range(1, 11) for b in range(1, 11))
split = energies[5] + energies[5] - energies[10]

# Larger basis: part of what the two-orbital model leaves out.
dz1, dz4 = real_cisd(1, BOND, "cc-pvdz")[0], real_cisd(4, BOND, "cc-pvdz")[0]
false_dz = 4 * dz1 - dz4
false_min = 4 * real[1] - real[4]
assert false_dz < 0 and false_min < 0

print(f"H2, STO-3G, bond length {BOND:.1f} bohr; energies in hartree (Eh)")
print(f"h11 = {h[0, 0]:.6f} Eh, h22 = {h[1, 1]:.6f} Eh")
print(f"J11 = {eri[0, 0, 0, 0]:.6f} Eh, J22 = {eri[1, 1, 1, 1]:.6f} Eh")
print(f"J12 = {eri[0, 0, 1, 1]:.6f} Eh, K = {k:.6f} Eh")
print(f"orbital energies = {eps[0]:.6f}, {eps[1]:.6f} Eh")
print(f"Hartree-Fock energy of one molecule = {e_hf:.6f} Eh")
print(f"2*Delta = {2 * delta:.6f} Eh, Delta = {delta:.6f} Eh")
print(f"crossover number Delta^2/K^2 = {delta**2 / k**2:.2f}")
print(f"exact correlation energy per molecule e1 = {e1:.6f} Eh")
print(f"triplet energy above the reference = {triplet_gap:.6f} Eh")
print("N | E_CISD/Eh | N*e1/Eh | recovered/% | exponent | false energy/(kJ/mol)")
for n in (1, 2, 4, 6, 10, 20, 100, 1000):
    e_n, w_n = arrowhead(n, delta, k)
    assert abs(e_n - cisd_formula(n, delta, k)) < 1e-9
    print(f"{n:4d} | {e_n:.6f} | {n * e1:.6f} | {100 * e_n / (n * e1):.2f}"
          f" | {w_n:.4f} | {(n * e1 - e_n) * KJ_MOL + 0.0:.2f}")
print("CISD on real molecules 200 bohr apart, STO-3G:")
for n in real:
    print(f"  N = {n}: correlation energy = {real[n]:.6f} Eh")
print(f"N = {big}: E_CISD = {e_big:.5f} Eh, -K*sqrt(N) = {-root_term:.5f} Eh")
print(f"N = 400: log slope = {slope:.5f}, reference weight = {weight400:.5f}")
false2 = 2 * e1 - cisd_formula(2, delta, k)
print(f"N = 2 false energy = {false2:.6f} Eh")
print(f"N = 2 weak-coupling estimate = {-k**4 / (4 * delta**3):.6f} Eh")
print(f"splitting 10 -> 5 + 5: {split:.6f} Eh = {split * KJ_MOL:.2f} kJ/mol")
print("N = 6, energy above exact when p molecules may be excited at once:")
for p, value in enumerate(levels, 1):
    print(f"  p = {p}: {abs(value - 6 * e1) * 1e6:.3f} microhartree")
print(f"bond {LONG:.1f} bohr, N = 2: lower of two roots with reference = {long_formula:.6f} Eh")
print(f"bond {LONG:.1f} bohr, N = 2: pair of triplets = {long_pair:.6f} Eh")
print(f"cc-pVDZ correlation energy, N = 1: {dz1:.6f} Eh")
print(f"cc-pVDZ CISD correlation energy, N = 4: {dz4:.6f} Eh")
print(f"false energy, N = 4, cc-pVDZ: {false_dz * KJ_MOL:.2f} kJ/mol")
print(f"false energy, N = 4, STO-3G: {false_min * KJ_MOL:.2f} kJ/mol")
print("done: every assertion held")
```

Printed output:

```
H2, STO-3G, bond length 1.4 bohr; energies in hartree (Eh)
h11 = -1.252797 Eh, h22 = -0.475602 Eh
J11 = 0.674594 Eh, J22 = 0.697495 Eh
J12 = 0.663564 Eh, K = 0.181258 Eh
orbital energies = -0.578203, 0.670268 Eh
Hartree-Fock energy of one molecule = -1.116714 Eh
2*Delta = 1.577291 Eh, Delta = 0.788645 Eh
crossover number Delta^2/K^2 = 18.93
exact correlation energy per molecule e1 = -0.020562 Eh
triplet energy above the reference = 0.584907 Eh
N | E_CISD/Eh | N*e1/Eh | recovered/% | exponent | false energy/(kJ/mol)
   1 | -0.020562 | -0.020562 | 100.00 | 0.9873 | 0.00
   2 | -0.040614 | -0.041123 | 98.76 | 0.9755 | -1.34
   4 | -0.079329 | -0.082246 | 96.45 | 0.9543 | -7.66
   6 | -0.116389 | -0.123370 | 94.34 | 0.9357 | -18.33
  10 | -0.186294 | -0.205616 | 90.60 | 0.9045 | -50.73
  20 | -0.342306 | -0.411232 | 83.24 | 0.8487 | -180.97
 100 | -1.188070 | -2.056162 | 57.78 | 0.6995 | -2279.17
1000 | -4.997233 | -20.561619 | 24.30 | 0.5682 | -40864.29
CISD on real molecules 200 bohr apart, STO-3G:
  N = 1: correlation energy = -0.020562 Eh
  N = 2: correlation energy = -0.040614 Eh
  N = 4: correlation energy = -0.079329 Eh
  N = 6: correlation energy = -0.116389 Eh
N = 2000: E_CISD = -7.35573 Eh, -K*sqrt(N) = -8.10610 Eh
N = 400: log slope = 0.60629, reference weight = 0.60629
N = 2 false energy = -0.000510 Eh
N = 2 weak-coupling estimate = -0.000550 Eh
splitting 10 -> 5 + 5: -0.009812 Eh = -25.76 kJ/mol
N = 6, energy above exact when p molecules may be excited at once:
  p = 1: 6980.218 microhartree
  p = 2: 184.231 microhartree
  p = 3: 2.403 microhartree
  p = 4: 0.016 microhartree
  p = 5: 0.000 microhartree
  p = 6: 0.000 microhartree
bond 6.0 bohr, N = 2: lower of two roots with reference = -0.414129 Eh
bond 6.0 bohr, N = 2: pair of triplets = -0.575951 Eh
cc-pVDZ correlation energy, N = 1: -0.034689 Eh
cc-pVDZ CISD correlation energy, N = 4: -0.132413 Eh
false energy, N = 4, cc-pVDZ: -16.66 kJ/mol
false energy, N = 4, STO-3G: -7.66 kJ/mol
done: every assertion held
```
